**Second-electron binding of a shallow donor by full CI in Gaussians**

The program computes the ground state of two electrons bound to a core of charge Z = 1 in an isotropic parabolic band, with energies in effective Rydbergs Ry* and lengths in effective Bohr radii a*. The full CI uses 717 symmetric pairs with partial waves l = 0 to 6; it gives a binding of 0.055443 Ry*, or 0.055486 Ry* with an estimated angular tail. A Hylleraas expansion containing the electron distance explicitly gives 0.055500 Ry*. The program asserts that the last two values agree within 0.0001 Ry*, that the tail at least halves the error relative to the Hylleraas energy, and that the Hartree–Fock state is unbound. It also asserts agreement of a radial repulsion integral with direct quadrature, and of the coupled CI with a product CI that uses independent integrals. For rough 4H-SiC parameters the output gives a binding of 2.84 meV. Separate rough estimates concern anisotropic mass, a central-cell well, polar coupling, field, temperature and donor spacing. The small basis does not converge the binding shifts from anisotropic mass, and none of these estimates is a prediction of experiment.

## Check in Python

```python
"""
Result under test: a charge +1 centre in an isotropic parabolic band binds a
second electron by about 0.0555 effective Rydberg (Ry*).
Reduced units: length a*, energy Ha* = 2 Ry*.  Z = core charge, l = partial wave.
H = T - Z*(1/r1 + 1/r2) + 1/r12.  Gaussians: r^l exp(-alpha r^2).
The full CI in these Gaussians is compared with quadrature, with a product CI
using libcint integrals, and with an explicitly correlated Hylleraas expansion.
Example: rough parameters of a nitrogen donor in 4H-SiC (hexagonal site).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh, block_diag, solve_triangular
from scipy.optimize import brentq
from scipy.special import gamma, zeta, eval_legendre
from pyscf import gto, scf


def moment(n, p):
    """Integral of r^n exp(-p r^2) from 0 to infinity."""
    return gamma((n + 1) / 2) / (2 * p ** ((n + 1) / 2))


def slater(l, lp, k, p, q):
    """Radial repulsion of r^(l+lp) exp(-p r^2) and r^(l+lp) exp(-q r^2)."""
    n = (l + lp - k) // 2
    total = 0.0
    for outer in (p, q):
        for j in range(n + 1):
            total = total + (math.factorial(n) / (2 * math.factorial(j))
                             * outer ** (j - n - 1.0)
                             * moment(l + lp + k + 2 + 2 * j, p + q))
    return total


def angular(l, k, lp):
    x, w = np.polynomial.legendre.leggauss(20)
    triple = 0.5 * np.sum(w * eval_legendre(l, x) * eval_legendre(k, x)
                          * eval_legendre(lp, x))
    return math.sqrt((2 * l + 1) * (2 * lp + 1)) * triple


class PairCI:
    """Matrices of all symmetric L=0 pairs for a list of exponent sets."""

    def __init__(self, exponent_sets):
        self.exps = exponent_sets
        self.norm, self.S, self.W = [], [], []
        kinetic, inverse_r, r_squared = [], [], []
        for l, a in enumerate(exponent_sets):
            norm = 1 / np.sqrt(moment(2 * l + 2, 2 * a))
            nn, p, b = np.outer(norm, norm), a[:, None] + a, a[None, :]
            S = nn * moment(2 * l + 2, p)
            kinetic.append(nn * (b * (2 * l + 3) * moment(2 * l + 2, p)
                                 - 2 * b**2 * moment(2 * l + 4, p)))
            inverse_r.append(nn * moment(2 * l + 1, p))
            r_squared.append(nn * moment(2 * l + 4, p))
            val, vec = np.linalg.eigh(S)
            X = vec / np.sqrt(val)
            n = len(a)
            i, j = np.triu_indices(n)
            U = np.zeros((n * n, len(i)))
            col = np.arange(len(i))
            U[i * n + j, col] = np.where(i == j, 1.0, math.sqrt(0.5))
            U[j * n + i, col] = np.where(i == j, 1.0, math.sqrt(0.5))
            self.norm.append(norm)
            self.S.append(S)
            self.W.append(np.kron(X, X) @ U)
        self.t1, self.a1 = kinetic, inverse_r
        self.sizes = np.cumsum([w.shape[1] for w in self.W])
        self.T, self.A = self.lift(kinetic), self.lift(inverse_r)
        self.R2 = self.lift(r_squared)
        self.C = self.repulsion()

    def lift(self, blocks):
        return block_diag(*[w.T @ (np.kron(h, s) + np.kron(s, h)) @ w
                            for h, s, w in zip(blocks, self.S, self.W)])

    def repulsion(self):
        count = len(self.exps)
        rows = [[None] * count for _ in range(count)]
        for l in range(count):
            for lp in range(l, count):
                pair = self.exps[l][:, None] + self.exps[lp]
                nn = np.outer(self.norm[l], self.norm[lp])
                p, q = pair[:, None, :, None], pair[None, :, None, :]
                v = sum(angular(l, k, lp) * slater(l, lp, k, p, q)
                        for k in range(lp - l, l + lp + 1, 2))
                v = v * nn[:, None, :, None] * nn[None, :, None, :]
                v = v.reshape(len(self.exps[l])**2, len(self.exps[lp])**2)
                rows[l][lp] = self.W[l].T @ v @ self.W[lp]
                rows[lp][l] = rows[l][lp].T
        return np.block(rows)

    def central_well(self, g):
        return [np.outer(n, n) * moment(2 * l + 2, a[:, None] + a + g)
                for l, (a, n) in enumerate(zip(self.exps, self.norm))]


def lowest(H, S=None):
    return eigh(H, S, eigvals_only=True, subset_by_index=[0, 0])[0]


def hylleraas(Z, decay, degree=8):
    """Energy and mean r^2 per electron; s=r1+r2, t=|r1-r2|, u=r12."""
    z, wz = np.polynomial.laguerre.laggauss(24)
    x, wx = np.polynomial.legendre.leggauss(16)
    x, wx = (x + 1) / 2, wx / 2
    s, xx, yy = [g.ravel() for g in
                 np.meshgrid(z / (2 * decay), x, x, indexing="ij")]
    w = np.einsum("i,j,k->ijk", wz / (2 * decay), wx, wx).ravel() * s**2 * xx
    u, t = s * xx, s * xx * yy
    powers = [(i, 2 * j, k) for j in range(degree // 2 + 1)
              for i in range(degree - 2 * j + 1)
              for k in range(degree - 2 * j - i + 1)]
    F = np.array([s**i * t**j * u**k for i, j, k in powers]).T
    i, j, k = np.array(powers).T
    Fs = F * (i / s[:, None] - decay)
    Ft, Fu = F * j / t[:, None], F * k / u[:, None]
    volume = w * u * (s**2 - t**2)
    R = np.linalg.qr(np.sqrt(volume)[:, None] * F, mode="r")
    F, Fs, Ft, Fu = [solve_triangular(R, f.T, trans="T").T
                     for f in (F, Fs, Ft, Fu)]

    def form(left, weight, right):
        return left.T @ (weight[:, None] * right)
    H = sum(form(f, volume, f) for f in (Fs, Ft, Fu))
    cross = (form(Fu, 2 * w * s * (u**2 - t**2), Fs)
             + form(Fu, 2 * w * t * (s**2 - u**2), Ft))
    H = H + (cross + cross.T) / 2
    H = H + form(F, w * (-4 * Z * s * u + s**2 - t**2), F)
    val, vec = np.linalg.eigh((H + H.T) / 2)
    psi2 = (F @ vec[:, 0])**2
    return val[0], np.sum(volume * psi2 * (s**2 + t**2) / 4)


# Radial repulsion from its definition, for a high partial wave
def repulsion_density(inner, outer, p_in, p_out):
    return (inner**(2 + 7 + 3) * outer**(2 + 7 - 4)
            * math.exp(-p_in * inner**2 - p_out * outer**2))


direct = sum(dblquad(lambda inner, outer: repulsion_density(inner, outer, a, b),
                     0, 8, 0, lambda outer: outer, epsabs=1e-10)[0]
             for a, b in ((0.9, 1.7), (1.7, 0.9)))
closed = slater(3, 4, 3, 0.9, 1.7)
assert abs(direct / closed - 1) < 1e-7

# Main full CI
L_MAX = 6
sets = [0.004 * 2.2 ** np.arange(18)]
sets += [0.005 * (l + 1) * 2.3 ** np.arange(13) for l in range(1, L_MAX + 1)]
ci = PairCI(sets)
neutral = lowest(ci.t1[0] - ci.a1[0], ci.S[0])
assert -1e-10 < neutral + 0.5 < 1e-5


def partial_waves(Z):
    H = ci.T - Z * ci.A + ci.C
    E = np.array([lowest(H[:n, :n]) for n in ci.sizes])
    tail = (E[-1] - E[-2]) * (L_MAX + 0.5)**4 * zeta(4, L_MAX + 1.5)
    return E, E[-1] + tail


E_l, E_extra = partial_waves(1)
E_l2, E_extra2 = partial_waves(2)
hyl, hyl_r2 = min(hylleraas(1, d) for d in (0.45, 0.55, 0.65, 0.75, 0.85))
hyl2, _ = min(hylleraas(2, d) for d in (1.6, 1.8, 2.0, 2.2, 2.4))
bind_l = 2 * (-0.5 - E_l)
bind_extra, bind_hyl = 2 * (-0.5 - E_extra), 2 * (-0.5 - hyl)
assert np.all(np.diff(E_l) < 0) and E_l[-1] > hyl - 1e-6
assert abs(E_extra - hyl) < 0.5 * abs(E_l[-1] - hyl)
assert abs(bind_extra - bind_hyl) < 1e-4
assert abs(bind_hyl - 0.0555) < 5e-5 and abs(bind_extra - 0.0555) < 1e-4
assert abs(E_extra2 - hyl2) < 2e-4

_, vector = eigh(ci.T - ci.A + ci.C, subset_by_index=[0, 0])
c = vector[:, 0]
T_mean, V_mean = c @ ci.T @ c, c @ (ci.C - ci.A) @ c
virial = -V_mean / (2 * T_mean)
r2_mean = c @ ci.R2 @ c / 2
assert abs(virial - 1) < 2e-4
assert abs(r2_mean / hyl_r2 - 1) < 5e-3


def molecule(exponent_sets):
    basis = [[l, [float(a), 1.0]] for l, e in enumerate(exponent_sets) for a in e]
    return gto.M(atom="H 0 0 0", basis={"H": basis}, charge=-1, spin=0, verbose=0)


# A doubly filled single orbital, without correlation
mean_field = scf.RHF(molecule(sets[:1]))
mean_field.init_guess = "1e"
mean_field.max_cycle = 200
E_hf = mean_field.kernel()
assert mean_field.converged and E_hf > -0.5 and E_l[0] < -0.5

# Material parameters (rough) and scaling to meV and nm
masses = np.array([0.58, 0.31, 0.33])
eps, eps_inf, lo_phonon, depth_rough = 10.0, 6.6, 120.0, 60.0
mass = 3 / np.sum(1 / masses)
hbar2_m = const.hbar**2 / (const.m_e * mass) / const.e * 1e21
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e12
a_star = hbar2_m / (coulomb / eps)
ha_star = (coulomb / eps)**2 / hbar2_m
ry_star = ha_star / 2
nm_ci = PairCI([e / a_star**2 for e in sets[:2]])
E_nm = lowest(hbar2_m * nm_ci.T + coulomb / eps * (nm_ci.C - nm_ci.A))
assert abs(E_nm / (E_l[1] * ha_star) - 1) < 1e-7
E_b = bind_extra * ry_star
kappa = math.sqrt(bind_extra) / a_star

# Product CI with libcint integrals, also for anisotropic masses
small = [0.006 * 2.8 ** np.arange(10), 0.012 * 2.8 ** np.arange(7),
         0.025 * 2.8 ** np.arange(5)]
mol = molecule(small)
S = mol.intor("int1e_ovlp")
nuc = mol.intor("int1e_nuc")
grad = mol.intor("int1e_ipovlpip", comp=9).reshape(3, 3, *S.shape)
eri = mol.intor("int2e", aosym="s1").reshape((len(S),) * 4)
assert np.allclose(0.5 * np.einsum("iipq->pq", grad), mol.intor("int1e_kin"),
                   atol=1e-8)
inversion = np.array([0] * 10 + [1] * 21 + [0] * 25)
mirror = np.array([0] * 10 + [0, 0, 1] * 7 + [0, 1, 0, 1, 0] * 5)
first, second = np.nonzero(((inversion[:, None] + inversion) % 2 == 0)
                           & ((mirror[:, None] + mirror) % 2 == 0))
f2, s2 = np.ix_(first, first), np.ix_(second, second)
S_pair = S[f2] * S[s2]
V_pair = eri[first[:, None], first[None, :], second[:, None], second[None, :]]


def one_electron(inverse_mass):
    h = 0.5 * np.einsum("ij,ijpq->pq", inverse_mass, grad) + nuc
    h = (h + h.T) / 2
    forbidden = ((inversion[:, None] != inversion)
                 | (mirror[:, None] != mirror))
    assert np.max(np.abs(h[forbidden])) < 1e-9
    return h


def product_ci(h1, h2):
    return lowest(h1[f2] * S[s2] + S[f2] * h2[s2] + V_pair, S_pair)


h_iso = one_electron(np.eye(3))
E_product = product_ci(h_iso, h_iso)
small_ci = PairCI(small)
E_coupled = lowest(small_ci.T - small_ci.A + small_ci.C)
assert abs(E_product - E_coupled) < 1e-7
tensor = np.diag(mass / masses)
cs, sn = math.cos(math.pi / 3), math.sin(math.pi / 3)
turn = np.array([[cs, -sn, 0], [sn, cs, 0], [0, 0, 1]])
h_a, h_b = one_electron(tensor), one_electron(turn @ tensor @ turn.T)
D0_iso, D0_a, D0_b = [lowest(h, S) for h in (h_iso, h_a, h_b)]
assert D0_a < D0_iso and abs(D0_a - D0_b) < 1e-8
bind_iso = (D0_iso - E_product) * ha_star
bind_same = (D0_a - product_ci(h_a, h_a)) * ha_star
bind_diff = (D0_a - product_ci(h_a, h_b)) * ha_star

# Short-range well fitted to the rough depth of the neutral donor
cell_results = []
for width in (0.2, 0.3):
    well = ci.central_well((a_star / width)**2)

    def neutral_energy(v):
        return lowest(ci.t1[0] - ci.a1[0] - v * well[0], ci.S[0])
    v0 = brentq(lambda v: neutral_energy(v) + depth_rough / ha_star, 0, 200)
    E_cell = lowest(ci.T - ci.A + ci.C - v0 * ci.lift(well))
    cell_results.append((width, v0 * ha_star / 1000,
                         (neutral_energy(v0) - E_cell) * ha_star))

# Polar coupling: second-order self-energy in units of alpha times the phonon energy
r_polaron = math.sqrt(hbar2_m / (2 * lo_phonon))
alpha = coulomb * (1 / eps_inf - 1 / eps) / (2 * lo_phonon * r_polaron)
k = 0.1
self_energy = -quad(lambda q: math.atanh(2 * k * q / (1 + q * q)) / (k * q),
                    0, np.inf, epsabs=1e-11)[0] / math.pi
assert abs((self_energy + 1) / k**2 + 1 / 6) < 2e-3
mass_shift = 1 / (1 - alpha / 6) - 1

# Tunnelling out of a short-range centre in a uniform field
field_V_cm = 100.0
force = field_V_cm * 1e-4
wkb = 4 * kappa * E_b / (3 * force)
wkb_direct = 2 * quad(lambda x: math.sqrt(max(0, 2 * (E_b - force * x) / hbar2_m)),
                      0, E_b / force)[0]
assert abs(wkb_direct / wkb - 1) < 1e-6
field_scale = E_b * kappa * 1e4

# Free-electron density at which negative and neutral centres are equal
temperature, valleys = 4.2, 3
kT = const.k * temperature
m_dos = np.prod(masses)**(1 / 3) * const.m_e
N_c = 2 * valleys * (m_dos * kT / (2 * math.pi * const.hbar**2))**1.5
dos_factor = valleys * (2 * m_dos * kT)**1.5 / (2 * math.pi**2 * const.hbar**3)
N_direct = dos_factor * quad(lambda e: math.sqrt(e) * math.exp(-e), 0, np.inf)[0]
assert abs(N_direct / N_c - 1) < 1e-6
kT_meV = kT / const.e * 1000
n_half = 2 * N_c * math.exp(-E_b / kT_meV) * 1e-6
donors = 1e16
spacing = donors**(-1 / 3) * 1e7

print(f"slater integral l=3,l'=4,k=3,p=0.9,q=1.7: {closed:.6f} (reduced)")
print(f"same integral by quadrature: {direct:.6f} (reduced)")
print(f"s exponents: {len(sets[0])}, {sets[0][0]:.4f} to {sets[0][-1]:.0f} a*^-2")
print(f"exponents per l>0: {len(sets[1])}, first 0.005(l+1) a*^-2, ratio 2.3")
print(f"number of pair functions: {ci.sizes[-1]}")
print(f"neutral donor energy in the basis: {2*neutral:.7f} Ry*")
print(f"Hartree-Fock energy of D-: {2*E_hf:.6f} Ry*")
for l in range(L_MAX + 1):
    print(f"CI l<={l}: energy {2*E_l[l]:.6f} Ry*, binding {bind_l[l]:.6f} Ry*")
print(f"binding with angular tail: {bind_extra:.6f} Ry*")
print(f"binding from Hylleraas expansion: {bind_hyl:.6f} Ry*")
print(f"kinetic, potential energy: {2*T_mean:.6f}, {2*V_mean:.6f} Ry*")
print(f"virial ratio -V/(2T): {virial:.7f}")
print(f"rms radius CI, Hylleraas: {r2_mean**.5:.4f}, {hyl_r2**.5:.4f} a*")
print(f"Z=2 total energy CI+tail, Hylleraas: {2*E_extra2:.5f}, {2*hyl2:.5f} Ry*")
print(f"Z=2 second-electron binding (Hylleraas): {-2*hyl2-4:.5f} Ry*")
print(f"small basis, coupled and product CI: {2*E_coupled:.8f}, {2*E_product:.8f} Ry*")
print(f"rough masses: {masses[0]}, {masses[1]}, {masses[2]} m_e; permittivity {eps}")
print(f"harmonic mean mass: {mass:.4f} m_e")
print(f"effective Rydberg: {ry_star:.2f} meV; effective radius: {a_star:.3f} nm")
print(f"D- binding: {E_b:.3f} meV")
print(f"D- rms radius: {r2_mean**.5*a_star:.2f} nm; decay length: {1/kappa:.2f} nm")
print(f"neutral depth isotropic, anisotropic: {-D0_iso*ha_star:.2f}, "
      f"{-D0_a*ha_star:.2f} meV (small basis)")
print(f"D- binding isotropic mass: {bind_iso:.3f} meV (small basis)")
print(f"D- binding anisotropic, same valley: {bind_same:.3f} meV (small basis)")
print(f"D- binding anisotropic, two valleys: {bind_diff:.3f} meV (small basis)")
print(f"rough neutral depth used for central cell: {depth_rough:.0f} meV")
for width, strength, binding in cell_results:
    print(f"well width {width} nm, depth {strength:.3f} eV: D- binding {binding:.3f} meV")
print(f"rough phonon energy: {lo_phonon:.0f} meV; high-frequency permittivity {eps_inf}")
print(f"polaron radius: {r_polaron:.3f} nm; coupling: {alpha:.3f}")
print(f"weak-coupling mass increase: {100*mass_shift:.1f} percent")
print(f"field scale binding/(e*decay length): {field_scale:.0f} V/cm")
print(f"tunnelling exponent at {field_V_cm:.0f} V/cm: {wkb:.1f}")
print(f"kT at {temperature} K: {kT_meV:.3f} meV; kT = binding at "
      f"{E_b/kT_meV*temperature:.1f} K")
print(f"band density of states at {temperature} K: {N_c*1e-6:.3e} cm^-3")
print(f"free density for equal D- and D0 at {temperature} K: {n_half:.2e} cm^-3")
print(f"donor density {donors:.0e} cm^-3: spacing {spacing:.1f} nm, "
      f"{spacing*kappa:.2f} decay lengths")
print("no test failed")
```

Running it gives:

```
slater integral l=3,l'=4,k=3,p=0.9,q=1.7: 3.367793 (reduced)
same integral by quadrature: 3.367793 (reduced)
s exponents: 18, 0.0040 to 2650 a*^-2
exponents per l>0: 13, first 0.005(l+1) a*^-2, ratio 2.3
number of pair functions: 717
neutral donor energy in the basis: -0.9999996 Ry*
Hartree-Fock energy of D-: -0.975859 Ry*
CI l<=0: energy -1.028990 Ry*, binding 0.028990 Ry*
CI l<=1: energy -1.053165 Ry*, binding 0.053165 Ry*
CI l<=2: energy -1.054870 Ry*, binding 0.054870 Ry*
CI l<=3: energy -1.055242 Ry*, binding 0.055242 Ry*
CI l<=4: energy -1.055366 Ry*, binding 0.055366 Ry*
CI l<=5: energy -1.055418 Ry*, binding 0.055418 Ry*
CI l<=6: energy -1.055443 Ry*, binding 0.055443 Ry*
binding with angular tail: 0.055486 Ry*
binding from Hylleraas expansion: 0.055500 Ry*
kinetic, potential energy: 1.055442, -2.110885 Ry*
virial ratio -V/(2T): 1.0000004
rms radius CI, Hylleraas: 3.4527, 3.4479 a*
Z=2 total energy CI+tail, Hylleraas: -5.80738, -5.80745 Ry*
Z=2 second-electron binding (Hylleraas): 1.80745 Ry*
small basis, coupled and product CI: -1.05473592, -1.05473592 Ry*
rough masses: 0.58, 0.31, 0.33 m_e; permittivity 10.0
harmonic mean mass: 0.3759 m_e
effective Rydberg: 51.15 meV; effective radius: 1.408 nm
D- binding: 2.838 meV
D- rms radius: 4.86 nm; decay length: 5.98 nm
neutral depth isotropic, anisotropic: 51.14, 52.43 meV (small basis)
D- binding isotropic mass: 2.805 meV (small basis)
D- binding anisotropic, same valley: 2.836 meV (small basis)
D- binding anisotropic, two valleys: 2.901 meV (small basis)
rough neutral depth used for central cell: 60 meV
well width 0.2 nm, depth 1.607 eV: D- binding 3.210 meV
well width 0.3 nm, depth 0.602 eV: D- binding 3.255 meV
rough phonon energy: 120 meV; high-frequency permittivity 6.6
polaron radius: 0.919 nm; coupling: 0.336
weak-coupling mass increase: 5.9 percent
field scale binding/(e*decay length): 4749 V/cm
tunnelling exponent at 100 V/cm: 63.3
kT at 4.2 K: 0.362 meV; kT = binding at 32.9 K
band density of states at 4.2 K: 3.038e+16 cm^-3
free density for equal D- and D0 at 4.2 K: 2.39e+13 cm^-3
donor density 1e+16 cm^-3: spacing 46.4 nm, 7.77 decay lengths
no test failed
```
